# Linear-time implicit solution of cluster equations with a shared monomer: a numerical check

```python
# Result under test: for clusters that exchange single monomers, the implicit
# matrix M = I - h*Jacobian is tridiagonal plus one monomer row and column.
# Eliminating the clusters first solves it in linear time. For non-negative
# concentrations every pivot is >= 1 and the Schur complement is >= 1 + h*sink.
# Symbols: c[i] concentration of size i+1 (c[0] = monomer), k capture
# coefficient (zero for the largest size), g release rate (zero for monomer),
# sink monomer loss rate, c_eq equilibrium monomer level, h time step.
import math
import random
from fractions import Fraction as F
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp


def rates(c, k, g, sink, c_eq):
    """Time derivatives from the definition; sizes run along the last axis."""
    flux = k[:-1] * c[..., :1] * c[..., :-1] - g[1:] * c[..., 1:]
    f = np.zeros_like(c)
    f[..., 1:] = flux
    f[..., 1:-1] -= flux[..., 1:]
    f[..., 0] = (-2 * flux[..., 0] - flux[..., 1:].sum(axis=-1)
                 - sink * (c[..., 0] - c_eq))
    return f


def complex_step_jacobian(c, k, g, sink, c_eq):
    # the rates are quadratic, so a unit imaginary step is exact
    return rates(c + 1j * np.eye(len(c)), k, g, sink, c_eq).imag.T


def tridiagonal(mono, k, g, h):
    n = len(k)
    a = [h * mono * q for q in k]
    b = [h * q for q in g]
    diag = [1 + a[i] + b[i] for i in range(1, n)]
    return [-a[i] for i in range(1, n - 1)], diag, [-b[i] for i in range(2, n)]


def border(c, k, g, sink, h):
    n = len(c)
    kc = [q * v for q, v in zip(k, c)]
    col = [h * (kc[i] - kc[i - 1]) for i in range(1, n)]
    col[0] -= h * kc[0]
    row = [h * (k[i] * c[0] - g[i]) for i in range(1, n)]
    row[0] -= h * g[1]
    return col, row, 1 + h * (4 * kc[0] + sum(kc[1:]) + sink)


def factor(low, diag, up):
    pivots, mult = [diag[0]], []
    for l, d, u in zip(low, diag[1:], up):
        m = l / pivots[-1]
        mult.append(m)
        pivots.append(d - m * u)
    return mult, pivots


def substitute(mult, pivots, up, rhs):
    y = [rhs[0]]
    for m, r in zip(mult, rhs[1:]):
        y.append(r - m * y[-1])
    x = [y[-1] / pivots[-1]]
    for v, u, p in zip(reversed(y[:-1]), reversed(up), reversed(pivots[:-1])):
        x.append((v - u * x[-1]) / p)
    return x[::-1]


def bordered_solve(low, diag, up, col, row, corner, rhs, rhs_mono):
    mult, pivots = factor(low, diag, up)
    y = substitute(mult, pivots, up, rhs)
    z = substitute(mult, pivots, up, col)
    schur = corner
    for r, yy, zz in zip(row, y, z):
        rhs_mono = rhs_mono - r * yy
        schur = schur - r * zz
    mono = rhs_mono / schur
    return [mono] + [yy - zz * mono for yy, zz in zip(y, z)], schur, pivots


def positive_schur(c, k, g, sink, h):
    """Schur complement as a sum of non-negative terms."""
    n = len(c)
    a = [h * c[0] * q for q in k]
    b = [h * q for q in g]
    diag = [1 + b[1]] + [1 + b[i] + a[i - 1] for i in range(2, n)]
    up = [-a[i] for i in range(1, n - 1)]
    mult, piv = factor([-b[i] for i in range(1, n - 1)], diag, up)
    d = substitute(mult, piv, up, [2] + [1] * (n - 2))
    total = 2 * k[0] * c[0] * d[0]
    for i in range(1, n - 1):
        total += k[i] * c[i] * d[i]
    return 1 + h * sink + h * total, d


def assemble(c, k, g, sink, h):
    low, diag, up = tridiagonal(c[0], k, g, h)
    col, row, corner = border(c, k, g, sink, h)
    m = np.zeros((len(c), len(c)))
    m[0, 0], m[0, 1:], m[1:, 0] = corner, row, col
    m[1:, 1:] = np.diag(diag) + np.diag(low, -1) + np.diag(up, 1)
    return m


def implicit_step(old, k, g, sink, c_eq, h):
    """Backward Euler: bracketed Newton in log(monomer), clusters eliminated."""
    supply = sum((i + 1) * v for i, v in enumerate(old)) + h * sink * c_eq
    hi = supply / (1 + h * sink)
    lo = hi * 1e-30
    x = min(old[0], hi)
    for iteration in range(1, 101):
        low, diag, up = tridiagonal(x, k, g, h)
        mult, piv = factor(low, diag, up)
        rhs = old[1:]
        rhs[0] += h * k[0] * x * x
        c = [x] + substitute(mult, piv, up, rhs)
        col, row, corner = border(c, k, g, sink, h)
        z = substitute(mult, piv, up, col)
        schur = corner - sum(r * s for r, s in zip(row, z))
        held = h * sink * x + sum((i + 1) * v for i, v in enumerate(c))
        move = math.log(held / supply) * held / (x * schur)
        if abs(move) < 1e-9:
            return c, iteration
        if held > supply:
            hi = min(hi, x)
        else:
            lo = max(lo, x)
        trial = x * math.exp(-max(-3.0, min(3.0, move)))
        if trial >= hi:
            trial = math.sqrt(x * hi)
        elif trial <= lo:
            trial = math.sqrt(x * lo)
        x = trial
    raise RuntimeError("implicit step did not converge")


def random_system(rng, n):
    k, g, c = (rng.uniform(0.2, 2.0, n) for _ in range(3))
    k[-1] = 0.0
    g[0] = 0.0
    return k, g, c


# Jacobian, monomer balance and solver against definition and dense algebra
rng = np.random.default_rng(4)
n_small, h, sink, c_eq = 40, 3.0, 0.3, 0.1
k, g, c = random_system(rng, n_small)
lists = (c.tolist(), k.tolist(), g.tolist())
matrix = assemble(*lists, sink, h)
jac = complex_step_jacobian(c, k, g, sink, c_eq)
assert np.allclose(matrix, np.eye(n_small) - h * jac, rtol=1e-12, atol=1e-12)
balance = np.arange(1, n_small + 1) @ rates(c, k, g, sink, c_eq)
assert abs(balance + sink * (c[0] - c_eq)) < 1e-11
rhs = rng.normal(size=n_small)
tri = tridiagonal(c[0], lists[1], lists[2], h)
edge = border(*lists, sink, h)
x, schur, _ = bordered_solve(*tri, *edge, rhs[1:].tolist(), rhs[0])
dense_x = np.linalg.solve(matrix, rhs)
solve_error = np.linalg.norm(x - dense_x) / np.linalg.norm(dense_x)
assert solve_error < 1e-10
assert abs(schur * np.linalg.inv(matrix)[0, 0] - 1) < 1e-10
assert np.abs(np.linalg.inv(matrix[1:, 1:])).sum(axis=0).max() <= 1 + 1e-12

# Exact rational arithmetic: pivots, lower bound, sum of non-negative terms
pick = random.Random(7)


def wide():
    return F(10) ** pick.randint(-6, 6) * pick.randint(1, 9)


exact_cases = 200
smallest_margin = None
for _ in range(exact_cases):
    kf = [wide() for _ in range(6)] + [F(0)]
    gf = [F(0)] + [wide() for _ in range(6)]
    cf = [wide() * pick.randint(0, 1) for _ in range(7)]
    hf, sf = wide(), wide()
    _, s_exact, piv = bordered_solve(*tridiagonal(cf[0], kf, gf, hf),
                                     *border(cf, kf, gf, sf, hf), [F(1)] * 6, F(1))
    s_sum, steps = positive_schur(cf, kf, gf, sf, hf)
    assert s_exact == s_sum and min(steps) > 0
    assert all(p >= 1 + hf * q * cf[0] for p, q in zip(piv, kf[1:]))
    margin = s_exact / (1 + hf * sf)
    assert margin >= 1
    smallest_margin = margin if smallest_margin is None else min(margin, smallest_margin)
bad = [F(1), F(1), F(-100), F(1), F(1)]
kb, gb = [F(1)] * 4 + [F(0)], [F(0)] + [F(1)] * 4
_, bad_schur, _ = bordered_solve(*tridiagonal(bad[0], kb, gb, F(1)),
                                 *border(bad, kb, gb, F(0), F(1)), [F(1)] * 4, F(1))
assert bad_schur < 0  # a negative concentration can break the bound


# Arithmetic really performed, and fill for the two elimination orders
class Counted:
    total = 0

    def __init__(self, value):
        self.value = value

    def __sub__(self, other):
        Counted.total += 1
        return Counted(self.value - other.value)

    def __mul__(self, other):
        Counted.total += 1
        return Counted(self.value * other.value)

    def __truediv__(self, other):
        Counted.total += 1
        return Counted(self.value / other.value)


def dense_lu(m):
    m = [list(r) for r in m]
    for p in range(len(m)):
        for i in range(p + 1, len(m)):
            f = m[i][p] / m[p][p]
            m[i][p] = f
            for j in range(p + 1, len(m)):
                m[i][j] = m[i][j] - f * m[p][j]
    return m


def wrap(values):
    return [Counted(v) for v in values]


def bordered_operations(n):
    kk, gg, cc = (v.tolist() for v in random_system(rng, n))
    t = [wrap(v) for v in tridiagonal(cc[0], kk, gg, h)]
    col, row, corner = border(cc, kk, gg, sink, h)
    Counted.total = 0
    bordered_solve(*t, wrap(col), wrap(row), Counted(corner),
                   wrap([1.0] * (n - 1)), Counted(1.0))
    return Counted.total


ops = {n: bordered_operations(n) for n in (40, 80, 160, 300)}
assert ops[160] - ops[80] == 2 * (ops[80] - ops[40])
Counted.total = 0
dense_lu([wrap(r) for r in matrix.tolist()])
dense_ops = Counted.total
last = list(range(1, n_small)) + [0]
nonzero_start = np.count_nonzero(matrix)
fill_last = np.count_nonzero(np.array(dense_lu(matrix[np.ix_(last, last)].tolist())))
fill_first = np.count_nonzero(np.array(dense_lu(matrix.tolist())))
assert fill_last == nonzero_start and fill_first == n_small ** 2


# Scalar equation left after exact elimination: its slope is the Schur complement
def eliminated(mono, want_state=False):
    start = np.zeros(n_small)
    start[0] = mono
    base = rates(start, k, g, sink, c_eq)
    unit = start + np.eye(n_small)[1:]
    linear = (rates(unit, k, g, sink, c_eq) - base)[:, 1:].T
    state = start.copy()
    state[1:] = np.linalg.solve(np.eye(n_small - 1) - h * linear, c[1:] + h * base[1:])
    if want_state:
        return state
    return mono - c[0] - h * rates(state, k, g, sink, c_eq)[0]


curve = np.array([eliminated(v) for v in np.geomspace(1e-3, 1e3, 40)])
assert np.all(np.diff(curve) > 0) and curve[0] < 0 < curve[-1]
state = eliminated(0.7, True)
assert state.min() >= 0
slope = (eliminated(0.7 + 1e-5) - eliminated(0.7 - 1e-5)) / 2e-5
slope_schur = positive_schur(state.tolist(), lists[1], lists[2], sink, h)[0]
assert abs(slope / slope_schur - 1) < 1e-6

# Several depth nodes: local elimination leaves a tridiagonal monomer system
nodes, sizes, hop = 9, 12, 2.5
big = np.zeros((nodes * sizes, nodes * sizes))
big_rhs = rng.normal(size=(nodes, sizes))
ys, zs, mono_diag, mono_rhs = [], [], [], []
for i in range(nodes):
    kk, gg, cc = (v.tolist() for v in random_system(rng, sizes))
    s0 = i * sizes
    big[s0:s0 + sizes, s0:s0 + sizes] = assemble(cc, kk, gg, 0.0, h)
    big[s0, s0] += 2 * hop
    if i:
        big[s0, s0 - sizes] = big[s0 - sizes, s0] = -hop
    low, diag, up = tridiagonal(cc[0], kk, gg, h)
    col, row, corner = border(cc, kk, gg, 0.0, h)
    mult, piv = factor(low, diag, up)
    ys.append(np.array(substitute(mult, piv, up, big_rhs[i, 1:].tolist())))
    zs.append(np.array(substitute(mult, piv, up, col)))
    mono_diag.append(corner - np.dot(row, zs[-1]) + 2 * hop)
    mono_rhs.append(big_rhs[i, 0] - np.dot(row, ys[-1]))
off = [-hop] * (nodes - 1)
mono = substitute(*factor(off, mono_diag, off), off, mono_rhs)
fast = np.array([np.r_[m, y - z * m] for m, y, z in zip(mono, ys, zs)]).ravel()
slow = np.linalg.solve(big, big_rhs.ravel())
depth_error = np.linalg.norm(fast - slow) / np.linalg.norm(slow)
assert depth_error < 1e-10

# Worked example: silicon interstitial clusters, rough typical parameters
n_max, temperature = 300, 1073.0
diffusivity, c_star, radius = 1e-6, 1e9, 0.5e-7      # cm2/s, cm^-3, cm
depth, width, c_start = 1e-5, 1e-5, 1e19             # cm, cm, cm^-3
e_long, e_small = 0.65, 1.1                          # eV
kt = constants.k * temperature / constants.e
capture = 4 * math.pi * radius * diffusivity
loss = diffusivity / (depth * width)
size = np.arange(1, n_max + 1)


def coefficients(e_limit):
    kk = np.full(n_max, capture)
    kk[-1] = 0.0
    gg = capture * c_star * np.exp((e_limit + e_small / size) / kt)
    gg[0] = 0.0
    return kk, gg


exponents = (-6, -3, 0, 1, 2)


def anneal(per_decade, kk, gg):
    kk, gg = kk.tolist(), gg.tolist()
    c_now = [c_start] + [0.0] * (n_max - 1)
    t_old, saved, iterations = 0.0, {}, 0
    count = 11 * per_decade + 1
    for j in range(count):
        t_new = 1e-9 * 10 ** (j / per_decade)
        c_now, used = implicit_step(c_now, kk, gg, loss, c_star, t_new - t_old)
        iterations += used
        t_old = t_new
        for e in exponents:
            if j == (e + 9) * per_decade:
                saved[e] = np.array(c_now)
    return saved, count, iterations


def summary(v):
    return np.array([v[0], v[1:].sum(), size[1:] @ v[1:]])


k_si, g_si = coefficients(e_long)
coarse, _, _ = anneal(40, k_si, g_si)
fine, n_steps, n_iter = anneal(80, k_si, g_si)
begin = np.zeros(n_max)
begin[0] = c_start
tolerance = np.full(n_max, 1e9)
tolerance[0] = 1e4
reference = solve_ivp(lambda t, v: rates(v, k_si, g_si, loss, c_star), (0, 100.0),
                      begin, method="BDF", rtol=1e-6, atol=tolerance,
                      t_eval=[10.0 ** e for e in exponents],
                      jac=lambda t, v: complex_step_jacobian(v, k_si, g_si, loss, c_star))
assert reference.success
table, worst = {}, 0.0
for j, e in enumerate(exponents):
    table[e] = 2 * summary(fine[e]) - summary(coarse[e])
    worst = max(worst, np.max(np.abs(table[e] / summary(reference.y[:, j]) - 1)))
assert worst < 1e-2
ref_density = summary(reference.y[:, -1])[1]
error_coarse = summary(coarse[2])[1] / ref_density - 1
error_fine = summary(fine[2])[1] / ref_density - 1
assert 1.7 < error_coarse / error_fine < 2.3
final = fine[2]
assert min(v.min() for v in fine.values()) >= 0
top_share = n_max * final[-1] / (size @ final)
assert top_share < 1e-6

# One single 100 s step from the start: still one non-negative solution
giant, giant_iter = implicit_step(begin.tolist(), k_si.tolist(), g_si.tolist(),
                                  loss, c_star, 100.0)
giant = np.array(giant)
residual = giant - begin - 100.0 * rates(giant, k_si, g_si, loss, c_star)
assert giant.min() >= 0 and np.abs(residual).max() < 1e-6 * c_start

# Newton matrix of the example: backward error, Schur complement, stiffness
h_ex = 100.0 * (1 - 10 ** (-1 / 80))
fl, kl, gl = final.tolist(), k_si.tolist(), g_si.tolist()
rhs = rng.normal(size=n_max)
x, schur_ex, piv_ex = bordered_solve(*tridiagonal(fl[0], kl, gl, h_ex),
                                     *border(fl, kl, gl, loss, h_ex),
                                     rhs[1:].tolist(), rhs[0])
m_ex = assemble(fl, kl, gl, loss, h_ex)
backward = (np.linalg.norm(m_ex @ x - rhs)
            / (np.linalg.norm(m_ex) * np.linalg.norm(x) + np.linalg.norm(rhs)))
assert backward < 1e-12 and min(piv_ex) >= 1 and schur_ex >= 1 + h_ex * loss
fastest = np.abs(np.linalg.eigvals(
    complex_step_jacobian(final, k_si, g_si, loss, c_star))).max()

# Sizes of neglected effects
capture_length = 1 / math.sqrt(4 * math.pi * radius * table[2][1])
flux_ratio = depth / (depth + capture_length / math.tanh(width / capture_length))
cells = 2000
dx = (depth + width) / cells
edge_node = round(depth / dx)
weight = [0.0] * (edge_node - 1) + [0.5] + [1.0] * (cells - edge_node - 1) + [0.5]
q = (dx / capture_length) ** 2
diag = [2 + w * q for w in weight]
diag[-1] -= 1
off = [-1.0] * (cells - 1)
profile = substitute(*factor(off, diag, off), off, [w * q for w in weight])
assert abs(profile[0] / dx * depth / flux_ratio - 1) < 1e-3
shifted, _, _ = anneal(40, *coefficients(e_long + 0.05))
remain_base = size @ coarse[2] / c_start
remain_shift = size @ shifted[2] / c_start
activation = 4.0  # eV, rough
warm = math.exp(activation * constants.e / constants.k
                * (1 / temperature - 1 / (temperature + 5))) - 1
crowding = radius * (4 * math.pi * c_start / 3) ** (1 / 3)

print(f"bordered vs dense solve, relative difference: {solve_error:.1e}")
print(f"depth-coupled vs dense solve, relative difference: {depth_error:.1e}")
print(f"exact rational cases passed: {exact_cases}")
print(f"smallest S/(1+h*sink) in them: {float(smallest_margin):.6f}")
print(f"S with one negative concentration: {float(bad_schur):.3f}")
for n, count in ops.items():
    print(f"operations, bordered solve, {n} sizes: {count}")
print(f"operations, dense factorization, {n_small} sizes: {dense_ops}")
print(f"nonzeros of M, {n_small} sizes: {nonzero_start}")
print(f"nonzeros of factors, monomer last: {fill_last}")
print(f"nonzeros of factors, monomer first: {fill_first}")
print(f"slope of scalar equation, difference / Schur: {slope:.6f} / {slope_schur:.6f}")
print(f"temperature: {temperature:.0f} K, kT: {kt:.5f} eV")
print(f"diffusivity: {diffusivity:.1e} cm2/s, c*: {c_star:.1e} cm^-3")
print(f"capture radius: {radius * 1e7:.2f} nm, capture k: {capture:.3e} cm3/s")
print(f"depth, width: {depth * 1e7:.0f}, {width * 1e7:.0f} nm; sink: {loss:.2e} 1/s")
print(f"start: {c_start:.1e} cm^-3, dose: {c_start * width:.1e} cm^-2")
print(f"energy per added atom: {e_long:.2f} + {e_small:.2f}/n eV; sizes: {n_max}")
print(f"release rate of dimer, largest size: {g_si[1]:.3e}, {g_si[-1]:.3e} 1/s")
print("time s | c1/c* | clusters cm^-3 | mean size | remaining fraction")
for e in exponents:
    m1, density, bound = table[e]
    print(f"{10.0 ** e:.0e} | {m1 / c_star:.3e} | {density:.3e} | "
          f"{bound / density:.2f} | {(m1 + bound) / c_start:.4f}")
print(f"largest relative difference from BDF in table: {worst:.1e}")
print(f"cluster density error at 100 s, 40/decade: {100 * error_coarse:.3f} %")
print(f"cluster density error at 100 s, 80/decade: {100 * error_fine:.3f} %")
print(f"steps: {n_steps}, Newton iterations per step: {n_iter / n_steps:.2f}")
print(f"single 100 s step, Newton iterations: {giant_iter}")
print(f"last step h: {h_ex:.3f} s, 1+h*sink: {1 + h_ex * loss:.4e}")
print(f"Schur complement there: {schur_ex:.4e}, smallest pivot: {min(piv_ex):.4f}")
print(f"backward error of that solve: {backward:.1e}")
print(f"fastest rate at 100 s: {fastest:.3e} 1/s")
print(f"explicit Euler step limit there: {2 / fastest:.2e} s")
print(f"neglected: capture length at 100 s: {capture_length * 1e7:.1f} nm")
print(f"depth gradient: surface flux / flux at cluster-restored monomer level: {flux_ratio:.3f}")
for e in (-3, 2):
    ratio = 2 * fine[e][1] / fine[e][0]
    print(f"neglected: atoms in dimers / monomers at {10.0 ** e:.0e} s: {ratio:.2e}")
print(f"neglected: capture radius / mean spacing radius at start: {crowding:.3f}")
print(f"remaining fraction, 40/decade, base energy: {remain_base:.4f}")
print(f"remaining fraction, 40/decade, energy +0.05 eV: {remain_shift:.4f}")
print(f"rate change for +5 K at {activation:.0f} eV (rough): {100 * warm:.1f} %")
print(f"share of atoms in largest size at 100 s: {top_share:.1e}")
print("done: every assertion held")
```

Printed output:

```
bordered vs dense solve, relative difference: 5.2e-16
depth-coupled vs dense solve, relative difference: 4.2e-16
exact rational cases passed: 200
smallest S/(1+h*sink) in them: 1.000000
S with one negative concentration: -88.118
operations, bordered solve, 40 sizes: 731
operations, bordered solve, 80 sizes: 1491
operations, bordered solve, 160 sizes: 3011
operations, bordered solve, 300 sizes: 5671
operations, dense factorization, 40 sizes: 41860
nonzeros of M, 40 sizes: 194
nonzeros of factors, monomer last: 194
nonzeros of factors, monomer first: 1600
slope of scalar equation, difference / Schur: 128.159543 / 128.159543
temperature: 1073 K, kT: 0.09246 eV
diffusivity: 1.0e-06 cm2/s, c*: 1.0e+09 cm^-3
capture radius: 0.50 nm, capture k: 6.283e-13 cm3/s
depth, width: 100, 100 nm; sink: 1.00e+04 1/s
start: 1.0e+19 cm^-3, dose: 1.0e+14 cm^-2
energy per added atom: 0.65 + 1.10/n eV; sizes: 300
release rate of dimer, largest size: 2.719e+02, 7.386e-01 1/s
time s | c1/c* | clusters cm^-3 | mean size | remaining fraction
1e-06 | 1.796e+08 | 3.670e+18 | 2.67 | 0.9985
1e-03 | 3.262e+05 | 3.281e+18 | 3.04 | 0.9980
1e+00 | 5.837e+03 | 9.808e+17 | 10.06 | 0.9863
1e+01 | 2.569e+03 | 4.963e+17 | 19.27 | 0.9563
1e+02 | 1.541e+03 | 1.879e+17 | 42.29 | 0.7948
largest relative difference from BDF in table: 1.0e-03
cluster density error at 100 s, 40/decade: -0.302 %
cluster density error at 100 s, 80/decade: -0.154 %
steps: 881, Newton iterations per step: 3.51
single 100 s step, Newton iterations: 2
last step h: 2.837 s, 1+h*sink: 2.8373e+04
Schur complement there: 3.7926e+05, smallest pivot: 1.8400
backward error of that solve: 2.6e-21
fastest rate at 100 s: 1.279e+05 1/s
explicit Euler step limit there: 1.56e-05 s
neglected: capture length at 100 s: 29.1 nm
depth gradient: surface flux / flux at cluster-restored monomer level: 0.774
neglected: atoms in dimers / monomers at 1e-03 s: 6.96e+03
neglected: atoms in dimers / monomers at 1e+02 s: 4.92e+00
neglected: capture radius / mean spacing radius at start: 0.174
remaining fraction, 40/decade, base energy: 0.7951
remaining fraction, 40/decade, energy +0.05 eV: 0.6901
rate change for +5 K at 4 eV (rough): 22.2 %
share of atoms in largest size at 100 s: 5.4e-34
done: every assertion held
```
